# Ionic Permittivity from Dipole Fluctuations under Conducting Boundaries: a numerical check

```python
# Result under test: for a classical harmonic polar lattice at zero macroscopic
# field, chi_ab = <M_a M_b>/(eps0 V kT) = (Z Phi^+ Z^T)_ab/(eps0 V), and the
# static permittivity is eps_inf + chi.
# M: ionic cell dipole, Z: Born charges, Phi: zero-field force constants,
# V: cell volume, eps_inf: clamped-ion permittivity.
# Internal units: eV, Angstrom, atomic mass unit, elementary charge.
import numpy as np
from scipy import constants as sc
from scipy.special import erfc
from scipy.linalg import solve_discrete_lyapunov

KE = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10        # e^2/(4 pi eps0), eV A
W0 = np.sqrt(sc.e * 1e20 / sc.atomic_mass)           # internal frequency, 1/s
TO_CM = W0 / (2 * np.pi * sc.c * 100)                # internal frequency to 1/cm
I3 = np.eye(3)

# Rough, round parameters in the regime of cubic HfO2
a = 5.1
z_hf, z_ox = 5.6, -2.8
eps_inf = 5.0
k_long, k_side = 7.0, 0.25
m_hf, m_ox = 178.49, 15.999
temp = 300.0
kT = sc.k * temp / sc.e


def grid(n, cell):
    s = np.arange(-n, n + 1)
    return np.stack(np.meshgrid(s, s, s, indexing="ij"), -1).reshape(-1, 3) @ cell


def dipole_sum(cell, d, q, eta=0.75):
    """Ewald sum of grad grad (1/r) exp(i q.r) over r = R + d, without k = 0."""
    vol = abs(np.linalg.det(cell))
    r = grid(5, cell)[None] + d[:, None]
    r2 = (r**2).sum(-1)
    zero = r2 < 1e-10
    r2 = np.where(zero, 1.0, r2)
    dist = np.sqrt(r2)
    gauss = np.exp(-eta**2 * r2) / np.sqrt(np.pi)
    b = erfc(eta * dist) / dist**3 + 2 * eta * gauss / r2
    c = 3 * b / r2 + 4 * eta**3 * gauss / r2
    phase = np.where(zero, 0.0, np.exp(1j * (r @ q)))
    t = np.einsum("pn,pna,pnb->pab", c * phase, r, r)
    t = t - (b * phase).sum(1)[:, None, None] * I3
    g = grid(8, 2 * np.pi * np.linalg.inv(cell).T)
    k = g - q
    k2 = (k**2).sum(1)
    keep = k2 > 1e-14
    g, k, k2 = g[keep], k[keep], k2[keep]
    w = np.exp(-k2 / (4 * eta**2)) / k2
    kk = (w[:, None, None] * k[:, :, None] * k[:, None, :]).reshape(-1, 9)
    t = t - 4 * np.pi / vol * (np.exp(1j * (d @ g.T)) @ kk).reshape(-1, 3, 3)
    own = (d**2).sum(1) < 1e-10
    return t + own[:, None, None] * (4 * eta**3 / (3 * np.sqrt(np.pi))) * I3


def force_constants(cell, pos, charge, q=np.zeros(3)):
    """Bond springs plus screened dipole coupling at wavevector q."""
    n = len(pos)
    d = (pos[None] - pos[:, None]).reshape(-1, 3)
    t = dipole_sum(cell, d, q).reshape(n, n, 3, 3)
    phi = -KE / eps_inf * (charge[:, None] * charge)[:, :, None, None] * t
    lattice = grid(3, cell)
    bond = np.sqrt(3) * a / 4
    for i in range(n):
        for j in range(n):
            r = lattice + pos[j] - pos[i]
            for v in r[abs(np.linalg.norm(r, axis=1) - bond) < 1e-6]:
                spring = k_side * I3 + (k_long - k_side) * np.outer(v, v) / bond**2
                phi[i, j] -= spring * np.exp(1j * (v @ q))
                phi[i, i] += spring
    return phi.transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)


def frequencies_squared(phi, mass):
    m = np.repeat(mass, 3)
    return np.linalg.eigvalsh(phi / np.sqrt(m[:, None] * m))


# Primitive cell (3 ions) and cubic cell (12 ions)
prim = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.0]])
tau = a / 4 * np.ones(3)
p_pos = np.array([0 * tau, tau, -tau])
p_charge = np.array([z_hf, z_ox, z_ox])
p_mass = np.array([m_hf, m_ox, m_ox])
cube = a * I3
fcc = np.vstack([np.zeros(3), prim])
pos = np.vstack([fcc, fcc + tau, fcc - tau])
charge, mass = np.repeat(p_charge, 4), np.repeat(p_mass, 4)
vol = a**3
phi = force_constants(cube, pos, charge)
assert abs(phi.imag).max() < 1e-9
phi = phi.real
zmat = np.kron(charge, I3)
eig = np.linalg.eigvalsh(phi)
assert abs(phi - phi.T).max() < 1e-8
assert abs(phi @ np.tile(I3, (12, 1))).max() < 1e-7
assert abs(eig[:3]).max() < 1e-7 and eig[3] > 0.1

# Zero-field Ewald tensor against a tapered direct sum plus the Lorentz term
shift = fcc[3]
r = grid(36, cube) + shift
r2 = (r**2).sum(1)


def tapered(width):
    w = np.exp(-r2 / (2 * width**2)) / r2**2.5
    return 3 * (r * w[:, None]).T @ r - (w * r2).sum() * I3


direct = (4 * tapered(6 * a) - tapered(3 * a)) / 3 + 4 * np.pi / (3 * vol) * I3
ewald = dipole_sum(cube, shift[None], np.zeros(3))[0].real
ewald_error = abs(direct - ewald).max() / (4 * np.pi / vol)
assert ewald_error < 1e-3

# Direct inversion: pseudo-inverse, pinned ion, primitive cell, closed form
pref = 4 * np.pi * KE / vol
inverse = np.linalg.pinv(phi, rcond=1e-8, hermitian=True)
chi_tensor = pref * zmat @ inverse @ zmat.T
chi = np.trace(chi_tensor) / 3
pinned = pref * zmat[:, 3:] @ np.linalg.solve(phi[3:, 3:], zmat[:, 3:].T)
p_phi = force_constants(prim, p_pos, p_charge).real
p_z = np.kron(p_charge, I3)
p_chi = 4 * pref * p_z @ np.linalg.pinv(p_phi, rcond=1e-8, hermitian=True) @ p_z.T
stiff_a = 4 * pref * z_hf**2
k_bonds = 8 * (k_long + 2 * k_side) / 3
k_polar = k_bonds - stiff_a / (3 * eps_inf)
for other in (pinned, p_chi, stiff_a / k_polar * I3):
    assert abs(other - chi_tensor).max() < 1e-5 * chi

# Phonons: polar splitting at small q, and a coarse stability scan
w2_gamma = frequencies_squared(p_phi, p_mass)
w_to = np.sqrt(w2_gamma[3])
q_small = np.array([0, 0, 1e-3])
w2_q = frequencies_squared(force_constants(prim, p_pos, p_charge, q_small), p_mass)
w_lo = np.sqrt(w2_q[-1])
eps_static = eps_inf + chi
assert abs((w_lo / w_to) ** 2 / (eps_static / eps_inf) - 1) < 1e-4
recip = 2 * np.pi * np.linalg.inv(prim).T
mesh = [np.array(m) / 4 @ recip for m in np.ndindex(4, 4, 4) if any(m)]
lowest = min(frequencies_squared(force_constants(prim, p_pos, p_charge, q),
                                 p_mass)[0] for q in mesh)
lowest_cm = np.sign(lowest) * np.sqrt(abs(lowest)) * TO_CM

# Langevin sampler settings and its exact stationary variance for one mode
step_fs, gamma_ps = 5.0, 50.0
h, gamma = step_fs * 1e-15 * W0, gamma_ps * 1e12 / W0


def variance_ratio(ops, w, dt, fric):
    """Stationary <x^2> w^2/kT of a splitting scheme, from its linear map."""
    g, noise = np.eye(2), np.zeros((2, 2))
    for name, part in ops:
        m, extra = np.eye(2), np.zeros((2, 2))
        if name == "drift":
            m[0, 1] = part * dt
        elif name == "kick":
            m[1, 0] = -part * dt * w**2
        else:
            m[1, 1] = np.exp(-fric * part * dt)
            extra[1, 1] = 1 - m[1, 1] ** 2
        g, noise = m @ g, m @ noise @ m.T + extra
    return solve_discrete_lyapunov(g, noise)[0, 0] * w**2


inner = [("kick", .5), ("drift", .5), ("bath", 1), ("drift", .5), ("kick", .5)]
outer = [("bath", .5), ("kick", .5), ("drift", 1), ("kick", .5), ("bath", .5)]
for wh in (w_to * h, 1.5):
    assert abs(variance_ratio(inner, 1.0, wh, 0.8) - 1) < 1e-9
    assert abs(variance_ratio(outer, 1.0, wh, 0.8) * (1 - wh**2 / 4) - 1) < 1e-9
inner_ratio = variance_ratio(inner, w_to, h, gamma)
outer_ratio = variance_ratio(outer, w_to, h, gamma)

replicas, n_equil, n_steps = 256, 500, 6000


def sample(force_matrix, seed):
    """Normalized dipole fluctuation tensor of every replica, and mean dipole."""
    rng = np.random.default_rng(seed)
    m = np.repeat(mass, 3)[:, None]
    kick = -0.5 * h * force_matrix / m
    damp = np.exp(-gamma * h)
    kicksize = np.sqrt((1 - damp**2) * kT / m)
    x = np.zeros((36, replicas))
    v = np.sqrt(kT / m) * rng.standard_normal(x.shape)
    dv = kick @ x
    history = np.empty((n_steps, 3, replicas))
    for step in range(-n_equil, n_steps):
        v += dv
        x += 0.5 * h * v
        v = damp * v + kicksize * rng.standard_normal(x.shape)
        x += 0.5 * h * v
        dv = kick @ x
        v += dv
        if step >= 0:
            history[step] = zmat @ x
    second = np.empty((replicas, 3, 3))
    for i in range(3):
        for j in range(3):
            second[:, i, j] = (history[:, i] * history[:, j]).mean(0)
    return pref / kT * second, history.mean((0, 2))


# Conducting boundaries: the mean dipole is zero by symmetry
fluct, mean_dipole = sample(phi, 11)
chi_s = fluct.mean(0)
err_s = fluct.std(0, ddof=1) / np.sqrt(replicas)
assert (abs(chi_s - chi_tensor) < 4.5 * err_s).all()
iso = np.trace(fluct, axis1=1, axis2=2) / 3
chi_iso, err_iso = iso.mean(), iso.std(ddof=1) / np.sqrt(replicas)
assert abs(chi_iso - chi) < 4.5 * err_iso and err_iso < 0.01 * chi
tau_sq = 0.5 * (1 / gamma + gamma / w_to**2)
predicted = 2 * np.sqrt(tau_sq / (n_steps * h * replicas))
diag = np.arange(3)
observed = np.sqrt((err_s[diag, diag] ** 2).mean()) / chi
assert abs(observed / predicted - 1) < 0.12

# Open circuit along z (D_z = 0), still zero field along x and y
phi_open = phi + pref / eps_inf * np.outer(zmat[2], zmat[2])
fluct_open, _ = sample(phi_open, 12)
g_open = fluct_open.mean(0)
err_open = fluct_open.std(0, ddof=1) / np.sqrt(replicas)
g_theory = chi * eps_inf / (eps_inf + chi)
assert abs(g_open[2, 2] - g_theory) < 4.5 * err_open[2, 2]
assert abs(g_open[0, 0] - chi) < 4.5 * err_open[0, 0]
chi_back = g_open[2, 2] * eps_inf / (eps_inf - g_open[2, 2])
err_back = err_open[2, 2] * (eps_inf / (eps_inf - g_open[2, 2])) ** 2

# Neglected effects: quantum variance, and a Morse bond with a rough decay rate.
# The Morse figures count only the mean curvature along fixed bond directions, so
# they are isolated terms, not the net anharmonic change of chi. Bond tension is of
# the same order and offsets part of the thermal term; omitted cubic terms can
# outweigh it. Bond lengthening and rotation reverse the sign of the field term.
half = sc.hbar * w_to * W0 / (2 * sc.k * temp)
quantum_ratio = half / np.tanh(half)
morse = 1.5
unit = tau / np.linalg.norm(tau)
cov = kT * inverse
rel = cov[:3, :3] + cov[12:15, 12:15] - cov[:3, 12:15] - cov[12:15, :3]
sigma = np.sqrt(unit @ rel @ unit)


def curvature(s0):
    """Thermal mean bond curvature over its harmonic value, stretches +-s0."""
    y = (morse * sigma) ** 2
    return (2 * np.exp(2 * y) * np.cosh(2 * morse * s0)
            - np.exp(y / 2) * np.cosh(morse * s0))


field_mv = 5.0
field = field_mv * 1e8 * 1e-10                       # V/A
shift_field = z_hf * field / k_polar
stretch = shift_field / np.sqrt(3)
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()


def morse_energy(s):
    return (1 - np.exp(-morse * s)) ** 2 / (2 * morse**2)


for s0 in (0.0, stretch):
    numeric = 0.0
    for s in (sigma * nodes + s0, sigma * nodes - s0):
        second = morse_energy(s + 1e-3) - 2 * morse_energy(s) + morse_energy(s - 1e-3)
        numeric += 0.5 * weights @ second / 1e-6
    assert abs(numeric - curvature(s0)) < 1e-4


def chi_stiffened(factor):
    return stiff_a / (k_polar + 8 * k_long * (factor - 1) / 3)


chi_anh, chi_field = chi_stiffened(curvature(0.0)), chi_stiffened(curvature(stretch))
film = 2.0
eps_sio2 = 3.9
polar_uc = sc.epsilon_0 * chi * field_mv * 1e8 * 100

print(f"Lattice constant: {a:.2f} A; cell volume: {vol:.2f} A^3; ions: {len(pos)}")
print(f"Born charges Hf, O: {z_hf:.1f}, {z_ox:.1f} e; eps_inf: {eps_inf:.1f}")
print(f"Bond springs, stretch and sideways: {k_long:.2f}, {k_side:.2f} eV/A^2")
print(f"Masses Hf, O: {m_hf:.2f}, {m_ox:.3f} u")
print(f"Temperature: {temp:.0f} K; kT: {kT*1000:.3f} meV")
print(f"Coupling A = Z^2 e^2/(eps0 v): {stiff_a:.3f} eV/A^2")
print(f"Total bond stiffness K: {k_bonds:.3f} eV/A^2")
print(f"Lorentz softening A/(3 eps_inf): {stiff_a/(3*eps_inf):.3f} eV/A^2")
print(f"Polar-mode stiffness: {k_polar:.3f} eV/A^2")
print(f"Ewald minus direct sum, relative to 4 pi/V: {ewald_error:.1e}")
print(f"Smallest nonzero eigenvalue of Phi, 12 ions: {eig[3]:.3f} eV/A^2")
print(f"Ionic susceptibility by inversion: {chi:.4f}")
print(f"Static permittivity by inversion: {eps_static:.4f}")
print(f"TO and LO wavenumbers: {w_to*TO_CM:.1f}, {w_lo*TO_CM:.1f} 1/cm")
print(f"LO/TO frequency ratio squared: {(w_lo/w_to)**2:.4f}")
print(f"Lowest mode on 4x4x4 mesh without q=0: {lowest_cm:.1f} 1/cm (minus: unstable)")
print(f"Time step: {step_fs:.1f} fs; friction: {gamma_ps:.0f} 1/ps")
print(f"TO angular frequency: {w_to*W0*1e-12:.2f} rad/ps; times step: {w_to*h:.4f}")
print(f"Replicas: {replicas}; equilibration, sampled steps: {n_equil}, {n_steps}")
print(f"Total sampled time: {replicas*n_steps*step_fs/1e6:.3f} ns")
print(f"Variance ratio, thermostat inside: {inner_ratio:.6f}")
print(f"Variance ratio, thermostat outside: {outer_ratio:.6f}")
print("Mean dipole x, y, z: " + ", ".join(f"{m:.4f}" for m in mean_dipole) + " e A")
for i, name in enumerate("xyz"):
    print(f"Sampled chi_{name}{name}: {chi_s[i,i]:.3f} +- {err_s[i,i]:.3f}")
for i, j, name in ((0, 1, "xy"), (0, 2, "xz"), (1, 2, "yz")):
    print(f"Sampled chi_{name}: {chi_s[i,j]:.3f} +- {err_s[i,j]:.3f}")
print(f"Sampled chi, mean of three axes: {chi_iso:.3f} +- {err_iso:.3f}")
print(f"Sampled static permittivity: {eps_inf+chi_iso:.3f} +- {err_iso:.3f}")
print(f"Rms dipole per axis: {np.sqrt(chi_iso*kT/pref):.3f} e A")
print(f"Correlation time of squared dipole: {tau_sq/W0*1e15:.2f} fs")
print(f"Relative error per axis, predicted: {100*predicted:.3f} %")
print(f"Relative error per axis, from replicas: {100*observed:.3f} %")
print(f"Open-circuit fluctuation g_zz, theory: {g_theory:.4f}")
print(f"Open-circuit g_zz, sampled: {g_open[2,2]:.4f} +- {err_open[2,2]:.4f}")
print(f"Open-circuit run, g_xx: {g_open[0,0]:.3f} +- {err_open[0,0]:.3f}")
print(f"chi recovered from g_zz: {chi_back:.3f} +- {err_back:.3f}")
print(f"Relative-error amplification: {eps_static/eps_inf:.3f}")
print(f"Film: {film:.1f} nm; SiO2 reference permittivity: {eps_sio2:.1f}")
print(f"Equivalent oxide thickness, full: {film*eps_sio2/eps_static:.3f} nm")
print(f"Equivalent oxide thickness, eps_inf only: {film*eps_sio2/eps_inf:.3f} nm")
print(f"Field: {field_mv:.1f} MV/cm; ionic polarization: {polar_uc:.3f} uC/cm2")
print(f"Field-induced Hf-O sublattice shift: {shift_field:.4f} A")
print(f"Quantum/classical dipole variance of TO mode: {quantum_ratio:.4f}")
print(f"Rms thermal bond stretch: {sigma:.4f} A; Morse decay rate: {morse:.1f} 1/A")
print(f"Thermal bond stiffening estimate: {100*(curvature(0.0)-1):.2f} %")
print(f"chi with fixed-direction curvature term alone: {chi_anh:.3f}; change: {100*(chi_anh/chi-1):.2f} %")
print(f"Further change at the field from this term alone, not the net change: {100*(chi_field/chi_anh-1):.2f} %")
print("OK")
```

Running it gives:

```
Lattice constant: 5.10 A; cell volume: 132.65 A^3; ions: 12
Born charges Hf, O: 5.6, -2.8 e; eps_inf: 5.0
Bond springs, stretch and sideways: 7.00, 0.25 eV/A^2
Masses Hf, O: 178.49, 15.999 u
Temperature: 300 K; kT: 25.852 meV
Coupling A = Z^2 e^2/(eps0 v): 171.115 eV/A^2
Total bond stiffness K: 20.000 eV/A^2
Lorentz softening A/(3 eps_inf): 11.408 eV/A^2
Polar-mode stiffness: 8.592 eV/A^2
Ewald minus direct sum, relative to 4 pi/V: 1.2e-05
Smallest nonzero eigenvalue of Phi, 12 ions: 2.710 eV/A^2
Ionic susceptibility by inversion: 19.9148
Static permittivity by inversion: 24.9148
TO and LO wavenumbers: 293.4, 655.1 1/cm
LO/TO frequency ratio squared: 4.9829
Lowest mode on 4x4x4 mesh without q=0: 74.9 1/cm (minus: unstable)
Time step: 5.0 fs; friction: 50 1/ps
TO angular frequency: 55.28 rad/ps; times step: 0.2764
Replicas: 256; equilibration, sampled steps: 500, 6000
Total sampled time: 7.680 ns
Variance ratio, thermostat inside: 1.000000
Variance ratio, thermostat outside: 1.019468
Mean dipole x, y, z: 0.0024, -0.0006, 0.0007 e A
Sampled chi_xx: 19.934 +- 0.063
Sampled chi_yy: 19.868 +- 0.058
Sampled chi_zz: 19.808 +- 0.063
Sampled chi_xy: 0.017 +- 0.043
Sampled chi_xz: 0.030 +- 0.045
Sampled chi_yz: 0.030 +- 0.043
Sampled chi, mean of three axes: 19.870 +- 0.036
Sampled static permittivity: 24.870 +- 0.036
Rms dipole per axis: 0.614 e A
Correlation time of squared dipole: 18.18 fs
Relative error per axis, predicted: 0.308 %
Relative error per axis, from replicas: 0.308 %
Open-circuit fluctuation g_zz, theory: 3.9966
Open-circuit g_zz, sampled: 3.9886 +- 0.0100
Open-circuit run, g_xx: 20.035 +- 0.063
chi recovered from g_zz: 19.717 +- 0.245
Relative-error amplification: 4.983
Film: 2.0 nm; SiO2 reference permittivity: 3.9
Equivalent oxide thickness, full: 0.313 nm
Equivalent oxide thickness, eps_inf only: 1.560 nm
Field: 5.0 MV/cm; ionic polarization: 8.816 uC/cm2
Field-induced Hf-O sublattice shift: 0.0326 A
Quantum/classical dipole variance of TO mode: 1.1599
Rms thermal bond stretch: 0.0871 A; Morse decay rate: 1.5 1/A
Thermal bond stiffening estimate: 6.09 %
chi with fixed-direction curvature term alone: 17.588; change: -11.68 %
Further change at the field from this term alone, not the net change: -0.55 %
OK
```
